# Infinitely many degenerate stackings in an axial next-nearest-neighbour Ising model: a numerical check

```python
"""
Result under test: for the axial Ising stacking energy
    E = -J1 sum s_i s_(i+1) - J2 sum s_i s_(i+2),  J1 > 0, J2 = -J1/2,
the ground states are exactly the stackings without an isolated spin,
E = -N J1/2 + 2 J1 n_iso, and their number grows exponentially with N.
s_i = +1 or -1: sense of the step from layer i to the next (A->B->C->A is +1)
N: number of layers; n_iso: spins opposite to both neighbours
J3, K: neglected third-neighbour and four-spin couplings
Energies are in meV per in-plane cell (one Si-C pair per layer).
"""
import numpy as np
from scipy import constants as const


def all_rings(n):
    codes = np.arange(2 ** n)[:, None]
    return 2 * ((codes >> np.arange(n)) & 1) - 1


def correlation(s, distance):
    return np.sum(s * np.roll(s, -distance, axis=-1), axis=-1)


def energy(s, j1, j2, j3=0.0):
    return (-j1 * correlation(s, 1) - j2 * correlation(s, 2)
            - j3 * correlation(s, 3))


def isolated(s):
    return (s != np.roll(s, 1, axis=-1)) & (s != np.roll(s, -1, axis=-1))


def ground_count(s, j1, j2, j3=0.0):
    e = energy(s, j1, j2, j3)
    return int(np.sum(np.isclose(e, e.min(), atol=1e-9)))


def letters_from_spins(s):
    return np.concatenate(([0], np.cumsum(s))) % 3


def spins_from_letters(letters):
    return (np.diff(letters) + 1) % 3 - 1   # 0 marks a forbidden AA contact


def layer_period(block):
    letters = letters_from_spins(np.tile(block, 12))
    for p in range(1, len(letters) // 2 + 1):
        if np.array_equal(letters[p:], letters[:-p]):
            return p
    raise ValueError("no period found")


def bands(*lengths):
    sign, out = 1, []
    for length in lengths:
        out += [sign] * length
        sign = -sign
    return np.array(out)


# Round model parameters in the rough regime of silicon carbide
J1 = 5.0
J2 = -J1 / 2
J3 = -0.4
K = 0.2
a_nm = 0.308
T = 2500.0
cell_nm2 = np.sqrt(3) / 2 * a_nm ** 2
to_mJ_m2 = 1e-3 * const.e / (cell_nm2 * 1e-18) * 1e3
phi = (1 + np.sqrt(5)) / 2

# Energy identity and number of ground states, by complete enumeration
counts = {}
for n in range(3, 17):
    s = all_rings(n)
    e = energy(s, J1, J2)
    n_iso = isolated(s).sum(axis=1)
    assert np.allclose(e, -n * J1 / 2 + 2 * J1 * n_iso)
    counts[n] = ground_count(s, J1, J2)
    formula = phi ** n + (-1 / phi) ** n + 2 * np.cos(np.pi * n / 3)
    assert abs(counts[n] - formula) < 1e-6
growth = np.log(counts[16] / counts[10]) / 6
# finite-size terms of relative size about 1/counts[10] remain
assert abs(growth - np.log(phi)) < 0.003

# Flipping any isolated spin lowers the energy by at least 2 J1
s12 = all_rings(12)
e12 = energy(s12, J1, J2)
iso12 = isolated(s12)
smallest_drop = np.inf
for site in range(12):
    chosen = iso12[:, site]
    flipped = s12[chosen].copy()
    flipped[:, site] *= -1
    drop = e12[chosen] - energy(flipped, J1, J2)
    smallest_drop = min(smallest_drop, drop.min())
assert smallest_drop >= 2 * J1 - 1e-9

# Classes of 12-layer spin patterns under rotation, reversal, global flip.
# Si-C layers are polar, so reversing the layer order at fixed polarity can
# give a different crystal; such pairs are counted as one class here.
free12 = s12[iso12.sum(axis=1) == 0]
classes = set()
for state in free12:
    images = [tuple(int(x) for x in sign * np.roll(base, shift))
              for base in (state, state[::-1])
              for sign in (1, -1) for shift in range(12)]
    classes.add(min(images))
assert len(classes) >= len(free12) / 48

# Wall energy away from the special ratio, and loss of the degeneracy
walls = np.sum(free12 != np.roll(free12, -1, axis=1), axis=1) / 12
for j1_trial, j2_trial in ((1.0, -0.2), (1.3, -0.9), (0.7, 0.4)):
    direct = energy(free12, j1_trial, j2_trial) / 12
    law = -(j1_trial + j2_trial) + 2 * walls * (j1_trial + 2 * j2_trial)
    assert np.allclose(direct, law)
n_below = ground_count(s12, J1, -0.45 * J1)
n_above = ground_count(s12, J1, -0.55 * J1)
n_other_sign = ground_count(s12, -J1, J1 / 2)
n_with_j3 = ground_count(s12, J1, J2, J3)
assert (n_below, n_above, n_other_sign, n_with_j3) == (2, 4, 2, 6)
assert np.isclose(energy(s12, J1, J2, J3).min(),
                  energy(np.tile(bands(3, 3), 2), J1, J2, J3))

# The family of equal bands gives ever longer, distinct layer periods
for m in range(2, 9):
    assert layer_period(bands(m, m)) == 2 * m
    ring = np.tile(bands(m, m), 3)
    assert np.isclose(energy(ring, J1, J2) / len(ring), -J1 / 2)

# A permitted partial slip of the upper crystal flips exactly one spin
for block in (bands(1), bands(2, 2), bands(3, 3)):
    spins = np.tile(block, 12 // len(block))
    letters = letters_from_spins(spins)
    for cut in range(1, len(letters)):
        permitted = 0
        for shift in (1, 2):
            slipped = letters.copy()
            slipped[cut:] = (slipped[cut:] + shift) % 3
            new = spins_from_letters(slipped)
            if np.all(new != 0):
                permitted += 1
                assert np.flatnonzero(new != spins).tolist() == [cut - 1]
        assert permitted == 1

print("INPUT (round values, rough SiC regime)")
print(f"J1 = {J1:.2f} meV, J2 = {J2:.2f} meV per Si-C pair")
print(f"in-plane lattice constant = {a_nm:.3f} nm")
print(f"cell area = {cell_nm2:.5f} nm^2")
print(f"1 meV per cell = {to_mJ_m2:.3f} mJ/m^2")
print("LOCAL ENERGY of the middle spin (meV)")
for name, (left, mid, right) in (("+++", (1, 1, 1)), ("++-", (1, 1, -1)),
                                 ("+--", (1, -1, -1)), ("+-+", (1, -1, 1))):
    local = -J1 / 2 * (left * mid + mid * right) - J2 * left * right
    print(f"{name}: {local:+.2f}")
print("GROUND STATES on a ring of N layers (count)")
for n in (4, 8, 12, 16):
    print(f"N = {n}: {counts[n]} of {2 ** n}")
print(f"spin patterns distinct up to symmetry and reversal, N = 12: {len(classes)}")
print(f"growth rate from N = 10 to 16: {growth:.4f} per layer")
print(f"ln(golden ratio) = {np.log(phi):.4f} per layer")
print(f"smallest drop on flipping isolated spin: {smallest_drop:.2f} meV")
print("GROUND STATES, N = 12, other couplings (count)")
print(f"J2/J1 = -0.45: {n_below};  J2/J1 = -0.55: {n_above}")
print(f"both signs in E reversed: {n_other_sign}")
print(f"J2/J1 = -0.50 with J3 = {J3:.1f} meV: {n_with_j3}")

print("POLYTYPES: layers; E per pair; E with J3 (meV)")
polytypes = {"3C": bands(1), "2H": bands(1, 1), "4H": bands(2, 2),
             "6H": bands(3, 3), "8H": bands(4, 4), "15R": bands(3, 2)}
e_j3, four_spin = {}, {}
for name, block in polytypes.items():
    ring = np.tile(block, 120 // len(block))
    size = len(ring)
    e_plain = energy(ring, J1, J2) / size
    e_j3[name] = energy(ring, J1, J2, J3) / size
    four_spin[name] = np.mean(ring * np.roll(ring, -1)
                              * np.roll(ring, -2) * np.roll(ring, -3))
    assert layer_period(block) == int(name[:-1])
    assert np.isclose(e_plain, -J1 / 2) == (name != "2H")
    print(f"{name}: {layer_period(block)}; {e_plain:+.2f}; {e_j3[name]:+.2f}")

print("FAULTS: slipped planes; cost meV/cell; mJ/m^2; with J3 meV/cell")
fault_cases = (("3C", 0, 1, 2 * J1), ("3C", 0, 2, 0.0),
               ("4H", 2, 1, 2 * J1), ("4H", 2, 2, 0.0),
               ("6H", 3, 1, 0.0), ("6H", 3, 2, 2 * J1), ("6H", 3, 3, 0.0))
for name, offset, planes, expected in fault_cases:
    perfect = np.tile(polytypes[name], 48 // len(polytypes[name]))
    faulted = perfect.copy()
    faulted[24 + offset:24 + offset + planes] *= -1
    cost = energy(faulted, J1, J2) - energy(perfect, J1, J2)
    cost_j3 = energy(faulted, J1, J2, J3) - energy(perfect, J1, J2, J3)
    assert np.isclose(cost, expected)
    print(f"{name}: {planes}; {cost:.2f}; {cost * to_mJ_m2:.1f}; {cost_j3:.2f}")

# Sizes of neglected effects
split_j3 = e_j3["3C"] - e_j3["6H"]
split_k = -K * (four_spin["6H"] - four_spin["3C"])
ring_4h, ring_3c = np.tile(bands(2, 2), 3), np.ones(12, dtype=int)
j2_off = 1.05 * J2
split_j2 = (energy(ring_4h, J1, j2_off) - energy(ring_3c, J1, j2_off)) / 12
kT = const.k * T / const.e * 1e3
phonon_meV, shift = 80.0, 1e-3


def mode_free_energy(quantum):
    return quantum / 2 + kT * np.log1p(-np.exp(-quantum / kT))


split_phonon = 6 * (mode_free_energy(phonon_meV * (1 + shift))
                    - mode_free_energy(phonon_meV))
# the classical limit omits quantum corrections of order (quantum/kT)^2/12
assert abs(split_phonon / (6 * kT * shift) - 1) < 0.02
side_nm = 100.0
cells = side_nm ** 2 / cell_nm2
entropy_eV = kT * np.log(phi) * 1e-3
layer_j3_eV = abs(J3) * cells * 1e-3
assert entropy_eV < 0.01 * layer_j3_eV

print("NEGLECTED EFFECTS (assumed rough sizes)")
print(f"J3 = {J3:.1f} meV: E(3C)-E(6H) = {split_j3:.2f} meV per pair")
print(f"K = {K:.1f} meV: E(6H)-E(3C) = {split_k:.2f} meV per pair")
print(f"J2 5% stronger: E(4H)-E(3C) = {split_j2:.2f} meV per pair")
print(f"T = {T:.0f} K, kT = {kT:.1f} meV")
print(f"phonon quantum {phonon_meV:.0f} meV, 6 modes, shift {100 * shift:.1f}%")
print(f"phonon free-energy difference = {split_phonon:.2f} meV per pair")
print(f"layer {side_nm:.0f} nm x {side_nm:.0f} nm: {cells:.3e} cells")
print(f"stacking entropy term kT ln(phi) = {entropy_eV:.3f} eV per layer")
print(f"J3 energy of that layer = {layer_j3_eV:.1f} eV")
print("checks complete")
```

It prints:

```
INPUT (round values, rough SiC regime)
J1 = 5.00 meV, J2 = -2.50 meV per Si-C pair
in-plane lattice constant = 0.308 nm
cell area = 0.08215 nm^2
1 meV per cell = 1.950 mJ/m^2
LOCAL ENERGY of the middle spin (meV)
+++: -2.50
++-: -2.50
+--: -2.50
+-+: +7.50
GROUND STATES on a ring of N layers (count)
N = 4: 6 of 16
N = 8: 46 of 256
N = 12: 324 of 4096
N = 16: 2206 of 65536
spin patterns distinct up to symmetry and reversal, N = 12: 15
growth rate from N = 10 to 16: 0.4825 per layer
ln(golden ratio) = 0.4812 per layer
smallest drop on flipping isolated spin: 10.00 meV
GROUND STATES, N = 12, other couplings (count)
J2/J1 = -0.45: 2;  J2/J1 = -0.55: 4
both signs in E reversed: 2
J2/J1 = -0.50 with J3 = -0.4 meV: 6
POLYTYPES: layers; E per pair; E with J3 (meV)
3C: 3; -2.50; -2.10
2H: 2; +7.50; +7.10
4H: 4; -2.50; -2.50
6H: 6; -2.50; -2.90
8H: 8; -2.50; -2.70
15R: 15; -2.50; -2.74
FAULTS: slipped planes; cost meV/cell; mJ/m^2; with J3 meV/cell
3C: 1; 10.00; 19.5; 8.40
3C: 2; 0.00; 0.0; -3.20
4H: 1; 10.00; 19.5; 10.00
4H: 2; 0.00; 0.0; 0.00
6H: 1; 0.00; 0.0; 1.60
6H: 2; 10.00; 19.5; 13.20
6H: 3; 0.00; 0.0; 4.80
NEGLECTED EFFECTS (assumed rough sizes)
J3 = -0.4 meV: E(3C)-E(6H) = 0.80 meV per pair
K = 0.2 meV: E(6H)-E(3C) = 0.27 meV per pair
J2 5% stronger: E(4H)-E(3C) = -0.25 meV per pair
T = 2500 K, kT = 215.4 meV
phonon quantum 80 meV, 6 modes, shift 0.1%
phonon free-energy difference = 1.31 meV per pair
layer 100 nm x 100 nm: 1.217e+05 cells
stacking entropy term kT ln(phi) = 0.104 eV per layer
J3 energy of that layer = 48.7 eV
checks complete
```
